\section*{Carbonyl force constants from T1u bands in an isoelectronic series}

\section*{Problem}

The octahedral ions and molecule $[\mathrm{V(CO)_6}]^-$, $\mathrm{Cr(CO)_6}$ and $[\mathrm{Mn(CO)_6}]^+$ have the same number of electrons. Each shows one strong infrared band in the CO stretching region, of symmetry $T_{1u}$. Rounded to two figures, the bands lie roughly at
\[
\nu_-=1900,\qquad \nu_0=2000,\qquad \nu_+=2100\ \mathrm{cm^{-1}},
\]
where the subscript gives the sign of the complex charge $q$. Convert each band into an effective CO force constant. Find the change of this constant per unit of complex charge, and state how far the rough data and the model allow the result to be trusted.

Force constants are given in N/m. The masses are those of $^{12}$C and $^{16}$O, 12.0000 and 15.9949 u.

\section*{A tempting solution}

Treat CO as two masses on a spring. With the reduced mass $\mu=m_Cm_O/(m_C+m_O)=1.13850\times10^{-26}$ kg, the chromium band gives
\[
k_0=\mu(2\pi c\nu_0)^2=1615.8\ \mathrm{N/m}.
\]
From one complex to the next the band moves by 100 in 2000, or 5 per cent. A stiffer spring vibrates faster, so the force constant also rises by 5 per cent per unit charge:
\[
\Delta k=0.05\times1615.8=80.8\ \mathrm{N/m}.
\]
This is then read as the stiffening of each CO bond when the metal gives less charge to its ligands.

\section*{Where it fails}

The answer can be put back into the spring formula. It assigns the vanadium complex a constant of $1615.8-80.8=1535.0$ N/m. Writing $k=A\nu^2$ with $A=\mu(2\pi c)^2=4.03956\times10^{-4}$ N/m per $(\mathrm{cm^{-1}})^2$, the band should then lie at
\[
\nu=\sqrt{\frac{1535.0}{4.03956\times10^{-4}}}\approx1949\ \mathrm{cm^{-1}},
\]
but the given band is at 1900 cm$^{-1}$. Half of the shift has been lost. The reason is that $k$ depends on the square of $\nu$. For a small change,
\[
dk=2A\nu\,d\nu,\qquad \frac{dk}{k}=\frac{2A\nu\,d\nu}{A\nu^2}=2\,\frac{d\nu}{\nu},
\]
so a 5 per cent shift of the band means a change of about 10 per cent in the force constant.

There is a second fault, in the reading of the result. Six CO groups vibrate together, and it has not been shown that the constant obtained from one collective band belongs to a single bond.

\section*{What the band measures}

Let $r_i$ be the stretch of CO bond $i$. Keep the CO stretches and their mutual interactions, and for the moment drop all forces between metal and carbon and all bending forces. The potential energy is
\begin{equation}
V=\tfrac12k\sum_i r_i^2+k_t\sum_{\rm trans}r_ir_j+k_c\sum_{\rm cis}r_ir_j ,
\end{equation}
with each pair counted once. Here $k$ is the constant of one bond, $k_t$ couples opposite ligands, and $k_c$ couples neighbours at right angles.

Measure the displacements $z_C$ and $z_O$ of one ligand outward along its bond, so that $r_i=z_O-z_C$. With $f_i=-\partial V/\partial r_i$, the equations of motion are $m_O\ddot z_O=f_i$ and $m_C\ddot z_C=-f_i$. Subtracting the accelerations gives
\[
\ddot r_i=f_i\left(\frac1{m_O}+\frac1{m_C}\right)=\frac{f_i}{\mu}.
\]
Every bond has one trans partner $i'$ and four cis neighbours, hence
\begin{equation}
\mu\ddot r_i=-k\,r_i-k_t\,r_{i'}-k_c\sum_{j\ {\rm cis\ to}\ i}r_j .
\end{equation}
Order the ligands as $+x,-x,+y,-y,+z,-z$ and insert three patterns.

\begin{itemize}
\item $A_{1g}$: $(r,r,r,r,r,r)$. The trans partner contributes $k_tr$ and the four neighbours $4k_cr$. The constant is $k+k_t+4k_c$.
\item $E_g$: $(r,r,-r,-r,0,0)$. A bond on the $x$ axis has neighbours $-r,-r,0,0$, so the constant is $k+k_t-2k_c$. For a bond on the $z$ axis the neighbours add to zero, and it stays at rest as required. A second, independent pattern $(-r,-r,-r,-r,2r,2r)$ has the same constant.
\item $T_{1u}$: $(0,0,0,0,r,-r)$. The trans partner contributes $-k_tr$, and the neighbours of both moving bonds are at rest. A resting bond sees $r-r=0$. The constant is $k-k_t$, and the $x$ and $y$ axes supply two equivalent patterns.
\end{itemize}

These are $1+2+3=6$ independent motions, so none is missing. If each bond produces a dipole proportional to $r_i$ along its outward direction, equal stretches of opposite bonds cancel. This removes $A_{1g}$ and $E_g$ from the infrared spectrum. In $T_{1u}$ the opposite directions and opposite stretches combine, and the dipole survives.

The pattern was tested by diagonalizing the Cartesian vibrations of all 13 atoms with $k=1700$, $k_t=40$, $k_c=20$ N/m and no metal--carbon force. The values of $\mu\omega^2$ were 1660 (three times), 1700 (twice) and 1820 N/m, as the three expressions require, and the three modes at 1660 N/m carried the dipole.

With $\omega=2\pi c\nu$, the infrared band therefore gives
\begin{equation}
k_{\rm eff}=k-k_t=\mu(2\pi c\nu)^2=A\nu^2 .
\label{keff}
\end{equation}
It equals the constant of a single bond if $k_t=0$. Otherwise more bands are needed. Adding the six constants, with their degeneracies, gives
\[
(k+k_t+4k_c)+2(k+k_t-2k_c)+3(k-k_t)=6k ,
\]
because the interaction terms cancel. Within this model, $k$ is thus the weighted mean of the constants from all three bands. The $A_{1g}$ and $E_g$ bands can be taken from Raman spectra. For the test values above, $(1820+2\times1700+3\times1660)/6=1700$ N/m.

\section*{Conversion and change with charge}

Equation (\ref{keff}) gives
\begin{align*}
[\mathrm{V(CO)_6}]^-:&\quad 4.03956\times10^{-4}\times1900^2=1458.3\ \mathrm{N/m},\\
\mathrm{Cr(CO)_6}:&\quad 4.03956\times10^{-4}\times2000^2=1615.8\ \mathrm{N/m},\\
[\mathrm{Mn(CO)_6}]^+:&\quad 4.03956\times10^{-4}\times2100^2=1781.4\ \mathrm{N/m}.
\end{align*}
The extra digits are kept for the differences; the rough bands do not justify them.

Define the change per unit charge as the slope $S$ of the line $b+Sq$ that minimizes $\sum_q(k_q-b-Sq)^2$, where $k_q$ is the effective constant at charge $q$. Setting the derivative with respect to $S$ to zero gives
\[
\sum_q q\,(k_q-b-Sq)=0 .
\]
For $q=-1,0,+1$ we have $\sum q=0$ and $\sum q^2=2$. The constant $b$ drops out, and so does the neutral complex:
\begin{equation}
S=\frac{k_+-k_-}{2}=\frac A2(\nu_+^2-\nu_-^2)
=A\,\frac{\nu_++\nu_-}{2}\,(\nu_+-\nu_-).
\label{slope}
\end{equation}
The last form follows from $\nu_+^2-\nu_-^2=(\nu_++\nu_-)(\nu_+-\nu_-)$. Numerically,
\[
S=4.03956\times10^{-4}\times2000\times200=161.6\ \mathrm{N/m}
\]
per unit charge, or 0.104 hartree/bohr$^2$. This is 10.0 per cent of the neutral complex's $k_{\rm eff}$, twice the tempting answer.

The two separate steps are 157.5 and 165.6 N/m. Some inequality is expected even when the bands are equally spaced, because $k_{\rm eff}$ depends on the square of $\nu$. For a spacing $d$,
\[
A\left[(\nu_0+d)^2-2\nu_0^2+(\nu_0-d)^2\right]=2Ad^2,
\]
which is 8.1 N/m for $d=100$ cm$^{-1}$. The equal spacing itself comes from data rounded to two figures. Moving the chromium band alone by 50 cm$^{-1}$ changes this difference by about 160 N/m, so the data cannot show whether $k_{\rm eff}$ really curves with charge.

The slope is a finite difference along a series. The metal nucleus changes from V to Cr to Mn while the electron number is held fixed. $S$ is therefore not the response of one complex to oxidation, in which the nucleus would stay the same and the electron number would change.

\section*{How much the rounding matters}

A band rounded to the nearest 100 cm$^{-1}$ may be off by 50 cm$^{-1}$. By equation (\ref{slope}), $S$ grows with $\nu_+$ and falls with $\nu_-$, so the extremes occur when the outer bands move in opposite directions:
\begin{align*}
S_{\rm low}&=\tfrac A2(2050^2-1950^2)=80.8\ \mathrm{N/m},\\
S_{\rm high}&=\tfrac A2(2150^2-1850^2)=242.4\ \mathrm{N/m}.
\end{align*}
The data fix the sign of $S$ and its rough size: about 160 N/m, within 80 to 240 N/m. The lower limit coincides with the tempting answer, but this does not rescue the tempting method. The limit belongs to bands 50 cm$^{-1}$ apart per unit charge, for which the 5 per cent would become 2.5 per cent and the faulty rule would give 40 N/m.

For sharper data the sensitivities are useful:
\[
\frac{\partial S}{\partial\nu_+}=A\nu_+=0.85,\qquad
\frac{\partial S}{\partial\nu_-}=-A\nu_-=-0.77\quad
\mathrm{N/m\ per\ cm^{-1}}.
\]
Outer bands known to 1 cm$^{-1}$ would fix $S$ to better than 2 N/m. The errors of the model, estimated below with assumed constants, could then be the larger ones.

\section*{What the spring model leaves out}

\subsection*{The metal--carbon bond}

In a CO stretch the carbon atom moves against the metal, so the metal--carbon constant $k_{MC}$ adds to the restoring force. Consider the $T_{1u}$ motion along $z$. Let $r$ be the stretch of the upper CO bond and $-r$ that of the lower one. Let $X$ be the common $z$ displacement of the two ligand mass centres and $U$ that of the metal. With $M=m_C+m_O$ and $a=m_O/M=0.5714$, both carbon atoms are displaced by $X-ar$. The metal--carbon stretches are $\pm(X-ar-U)$. The other four ligands stay at rest, since a small metal displacement along $z$ does not stretch their bonds to first order and bending forces are neglected.

Write $K=k-k_t$ and $Y=X-U$. The energies are
\begin{align*}
V&=Kr^2+k_{MC}(Y-ar)^2,\\
T&=\mu\dot r^2+M\dot X^2+\tfrac12m_M\dot U^2 ,
\end{align*}
where the factors $\tfrac12$ have cancelled against the two ligands. The equations of motion are
\begin{align*}
\mu\ddot r&=-Kr+ak_{MC}(Y-ar),\\
M\ddot X&=-k_{MC}(Y-ar),\qquad m_M\ddot U=2k_{MC}(Y-ar).
\end{align*}
Subtracting $\ddot U$ from $\ddot X$ gives $\ddot Y=-g\,k_{MC}(Y-ar)$ with $g=1/M+2/m_M$. For a vibration at $\omega$, each second derivative becomes a factor $-\omega^2$, so that
\[
Y=-\frac{g\,k_{MC}\,a\,r}{\omega^2-g\,k_{MC}} .
\]
Insert this into the equation for $r$ and divide by $r$:
\begin{align}
\mu\omega^2&=K+a^2k_{MC}+\frac{a^2g\,k_{MC}^2}{\omega^2-g\,k_{MC}}\nonumber\\
&=K+\frac{a^2k_{MC}}{1-g\,k_{MC}/\omega^2}.
\label{mc}
\end{align}
The measured quantity $k_{\rm eff}=\mu\omega^2$ is larger than $K$ and returns to it when $k_{MC}\to0$. A very heavy metal does not remove the effect, because $g$ then tends to $1/M$ and the leading term $a^2k_{MC}$ remains.

To size the effect, take $k_{MC}=250$, 200 and 150 N/m for the anion, neutral complex and cation. These are assumed round values that express a metal--carbon bond weakening as the charge rises. For chromium, $m_M=52.00$ u gives $\mu g=0.5086$, and with $\omega^2=k_{\rm eff}/\mu$ the correction is
\[
\frac{0.3264\times200}{1-0.5086\times200/1615.8}=69.7\ \mathrm{N/m}.
\]
Hence $K=1615.8-69.7=1546.1$ N/m. The 13-atom calculation, searched for the $K$ that reproduces each band, gives the same value for chromium, and 1368.8 and 1730.4 N/m for the anion and cation. The slope becomes $(1730.4-1368.8)/2=180.8$ N/m. Under this assumption the simple conversion hides 19 N/m of the change, because the falling metal--carbon contribution offsets part of the rise in $K$.

This estimate still omits the interaction between a CO stretch and the stretch of its own metal--carbon bond. Such a term adds $k_i\,r(Y-ar)$ to the potential energy of each ligand. Since $Y$ is small compared with $ar$, it changes $\mu\omega^2$ by about $-2ak_i$. A positive $k_i$ of 60 N/m would lower $k_{\rm eff}$ by roughly 70 N/m and cancel the correction found for chromium. The statement that $k_{\rm eff}$ exceeds $K$ is therefore safe only when $k_i$ is small enough. A $k_i$ that is the same in all three complexes shifts their constants almost equally and changes the slope little. If $k_i$ varies along the series, the slope of $K$ changes by about $2a=1.1$ times the change of $k_i$ per unit charge.

\subsection*{The trans interaction}

The constant of one bond is $k=K+k_t$. If $k_t$ falls from 50 through 40 to 30 N/m along the series, again by assumption, its slope is $-10$ N/m. Without the metal--carbon correction, the slope of $k$ is then 151.6 N/m. With both corrections it is $180.8-10=171$ N/m. The two corrections, $+19$ and $-10$ N/m, act in opposite directions here and cancel in part. Their signs and sizes rest on the assumed constants.

\subsection*{Anharmonicity}

A band records the step from the ground level to the first excited level. For a Morse oscillator the levels, in wavenumbers, are $\nu_h(n+\frac12)-x(n+\frac12)^2$, where $\nu_h$ belongs to the curvature at the minimum. The first step is
\[
\nu=\nu_h-x\left(\tfrac94-\tfrac14\right)=\nu_h-2x .
\]
With a rough $x=13$ cm$^{-1}$, the chromium band corresponds to $\nu_h=2026$ cm$^{-1}$. A numerical solution of this Morse oscillator returns a first step of 2000.000 cm$^{-1}$. The neutral constant rises from 1615.8 to 1658.1 N/m. If $x$ is the same in all three complexes, the band difference is unchanged and the mean in equation (\ref{slope}) rises by 26 cm$^{-1}$, so $S$ becomes 163.7 N/m. This estimate treats one bond at a time. With equal $x$, anharmonicity thus raises the neutral constant by 42 N/m, or 2.6 per cent, and $S$ by only 2 N/m, or 1.3 per cent. A difference in $x$ between the two outer complexes would also alter the harmonic band difference, by twice its amount. Each cm$^{-1}$ of such a difference changes $S$ by about 1.6 N/m.

\subsection*{Real samples}

The three bands are rough values for the real complexes, whereas the interaction constants above are assumptions. Two of the species are ions and need counterions, and solvent or crystal surroundings can shift their bands. If the cation band alone were raised by 10 cm$^{-1}$, $S$ would change by 8.5 N/m. Surroundings of less than cubic symmetry can also split the $T_{1u}$ band, and equation (\ref{keff}) then no longer applies to a single peak. Spectra of all three species should be compared in surroundings as similar as possible.

\section*{What the rise means}

A more negative complex can place more electron density in the $\pi^*$ orbitals of CO, which are antibonding between carbon and oxygen. The sign of this effect can be tested on an isolated ligand. In unrestricted Hartree--Fock theory with the 6-31G* basis, adding an electron to CO lengthens the bond from 1.114 to 1.216 \AA\ and lowers its force constant from 2410 to 1383 N/m. This is a model of $\pi^*$ occupation and not a prediction for a free anion: the compact basis keeps the electron near the molecule.

The charge of the complex also acts through its electric field. A point charge of $+0.5e$ placed 2.0 \AA\ from carbon, on the side away from oxygen, raises the constant to 2535 N/m; a charge of $-0.5e$ lowers it to 2276 N/m. The carbon--charge distance is held fixed while the CO length varies. No orbital of a metal is present, yet the trend has the same sign as the observed one.

The rise of $k_{\rm eff}$ with charge is therefore compatible with reduced back-donation, but the slope alone does not measure it, since the field acts in the same direction. The ligand calculations omit electron correlation and the real metal. They support the signs of the two effects and do not divide $S$ between them.

The numerical output below lists the inputs and results.

\section*{Computed values}
\begin{verbatim}
mass of 12C: 12.0000 u; mass of 16O: 15.9949 u
reduced mass of CO: 6.8562 u = 1.13850e-26 kg
conversion factor A: 4.03956e-04 N/m per (cm^-1)^2
[V(CO)6]-: charge -1, rough band 1900 cm^-1, k_eff 1458.3 N/m
Cr(CO)6: charge +0, rough band 2000 cm^-1, k_eff 1615.8 N/m
[Mn(CO)6]+: charge +1, rough band 2100 cm^-1, k_eff 1781.4 N/m
k_eff step from -1 to 0: 157.5 N/m
k_eff step from 0 to +1: 165.6 N/m
slope S: 161.6 N/m per unit charge
slope S: 0.1038 hartree/bohr^2 per unit charge
S relative to neutral k_eff: 10.0 percent
assumed rounding error of each band: 50 cm^-1
range of S from rounding: 80.8 to 242.4 N/m
carbon share a: 0.5714; a squared: 0.3264
[V(CO)6]-: assumed k_MC 250 N/m, assumed k_t 50 N/m
  k - k_t after removing M-C coupling: 1368.8 N/m
Cr(CO)6: assumed k_MC 200 N/m, assumed k_t 40 N/m
  k - k_t after removing M-C coupling: 1546.1 N/m
[Mn(CO)6]+: assumed k_MC 150 N/m, assumed k_t 30 N/m
  k - k_t after removing M-C coupling: 1730.4 N/m
S after removing M-C coupling: 180.8 N/m
S of k itself with assumed k_t, no M-C: 151.6 N/m
rough anharmonicity x: 13 cm^-1
Morse harmonic wavenumber: 2026.0 cm^-1
Morse fundamental from grid: 2000.000 cm^-1
neutral k_eff with harmonic wavenumber: 1658.1 N/m
S with harmonic wavenumbers: 163.7 N/m
change of S, + band raised 10 cm^-1: 8.5 N/m
point charge distance from carbon: 2.0 angstrom
UHF/6-31G* free CO: r 1.114 angstrom, k 2410 N/m
UHF/6-31G* CO-: r 1.216 angstrom, k 1383 N/m
UHF/6-31G* CO with charge +0.5 e: r 1.106 angstrom, k 2535 N/m
UHF/6-31G* CO with charge -0.5 e: r 1.122 angstrom, k 2276 N/m
\end{verbatim}
